# Why a Rhines Pack Changes the Activation Energy of Internal Oxidation: test program

```python
"""Internal oxidation of a dilute alloy in a base-metal/base-oxide pack.
Result under test: depth^2 = k*t, k = 2*N_O*D_O/(nu*N_B), and the slope of
ln k against -1/(kB*T) is E_mig + H_diss + H_sol.
N_O: dissolved O per metal atom at the surface; D_O: oxygen diffusivity;
N_B: solute fraction; nu: O atoms bound per solute atom;
E_mig: oxygen migration energy; H_diss: oxide -> metal + 1/2 O2, per O;
H_sol: 1/2 O2 -> dissolved O, per O. Standard pressure is 1 bar.
Example inputs are rough typical values for Cu-Al in a Cu/Cu2O pack."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import erf, erfcx

KB = sc.k / sc.e                       # eV/K
lattice = 3.61                         # angstrom
attempt = 1.0e13                       # 1/s, per jump direction
E_mig, H_diss, H_sol = 0.70, 1.75, -0.20       # eV
S_diss, S_sol = 8.5, -3.5              # units of kB, per O atom
N_B, nu = 0.01, 1.5
D0_B, Q_B = 0.1, 1.9                   # cm^2/s, eV (solute diffusion)
hold = 20 * 3600.0                     # s
temps = np.linspace(1173.0, 1323.0, 4)
T_mid = temps.mean()
H_ox = H_diss + H_sol
E_pack = E_mig + H_ox
D0_O = (lattice * 1e-8)**2 * attempt   # cm^2/s
metal_density = 4 / (lattice * 1e-8)**3


def pack_pressure(T):
    return np.exp(2 * (S_diss - H_diss / (KB * T)))


def dissolved(T, pressure):
    return np.sqrt(pressure) * np.exp(S_sol - H_sol / (KB * T))


def diff_O(T):
    return D0_O * np.exp(-E_mig / (KB * T))


def arrhenius(T, values):
    return np.polyfit(-1 / (KB * np.asarray(T)), np.log(values), 1)[0]


def gamma_fixed(s):
    """Front parameter for an immobile solute; s = N_O/(nu*N_B)."""
    return brentq(lambda g: np.sqrt(np.pi) * g * np.exp(g*g) * erf(g) - s,
                  1e-8, 3)


def gamma_mobile(s, phi):
    """Front parameter for a mobile solute; phi = D_O/D_B."""
    r = np.sqrt(phi)
    return brentq(lambda g: np.exp(g*g) * erf(g) / (r * erfcx(g*r)) - s,
                  1e-8, 3)


def enthalpy_weight(g):
    return 2 / (1 + 2*g*g + 2*g*np.exp(-g*g) / (np.sqrt(np.pi) * erf(g)))


def simulated_front(s, cells, solute_mobility=0.0, domain=None):
    """Explicit diffusion plus instant reaction; returns depth^2/(D_O*t)."""
    size = domain or cells + 2
    oxygen, solute = np.zeros(size), np.ones(size)
    flux_o, flux_b = np.zeros(size + 1), np.zeros(size + 1)
    dt, steps = 0.3, 0
    while solute[cells - 1] > 0:
        flux_o[0] = 2 * (s - oxygen[0])
        flux_o[1:-1] = oxygen[:-1] - oxygen[1:]
        oxygen += dt * (flux_o[:-1] - flux_o[1:])
        if solute_mobility:
            flux_b[1:-1] = solute_mobility * (solute[:-1] - solute[1:])
            solute += dt * (flux_b[:-1] - flux_b[1:])
        reacted = np.minimum(oxygen, solute)
        oxygen -= reacted
        solute -= reacted
        steps += 1
        assert steps < 400000
    return cells**2 / (steps * dt)


# Front laws against the diffusion-reaction calculation.
s_test, half_width = 0.5, 0.3
s_pair = s_test * np.exp(np.array([-half_width, half_width]))
sim_pair = np.array([simulated_front(s, 60) for s in s_pair])
law_pair = np.array([4 * gamma_fixed(s)**2 for s in s_pair])
front_error = np.max(np.abs(sim_pair / law_pair - 1))
assert front_error < 0.015             # finite cell size
weight_sim = np.log(sim_pair[1] / sim_pair[0]) / (2 * half_width)
weight_law = enthalpy_weight(gamma_fixed(s_test))
assert abs(weight_sim - weight_law) < 0.02
sim_mobile = simulated_front(s_test, 60, 0.2, 330)
law_mobile = 4 * gamma_mobile(s_test, 5.0)**2
assert abs(sim_mobile / law_mobile - 1) < 0.04   # front known to one cell
assert abs(4 * gamma_fixed(1e-3)**2 / 2e-3 - 1) < 1e-3

# Pack equilibrium from the free energy of gas and dissolved oxygen,
# with oxygen in the oxide as the zero of energy.
sites = 1.0e4


def mixing(n):
    return n * np.log(n / sites) + (sites - n) * np.log1p(-n / sites)


def minimized_pack(T, volume):
    g_diss = H_diss / (KB * T) - S_diss
    g_sol = H_sol / (KB * T) - S_sol

    def free_energy(logs):
        gas, n = np.exp(logs)
        return (2 * gas * g_diss + gas * (np.log(gas / volume) - 1)
                + n * (g_diss + g_sol) + mixing(n))
    best = minimize(free_energy, [0.0, 0.0], method="Nelder-Mead",
                    options=dict(xatol=1e-8, fatol=1e-12, maxiter=2000))
    gas, n = np.exp(best.x)
    return gas / volume, n / sites


ends = temps[[0, -1]]
pack_min = np.array([minimized_pack(T, 1e7) for T in ends])
pack_big = np.array([minimized_pack(T, 3e7) for T in ends])
assert np.allclose(pack_min, pack_big, rtol=1e-4, atol=0)
assert np.allclose(pack_min[:, 0], pack_pressure(ends), rtol=1e-4, atol=0)
assert np.allclose(pack_min[:, 1], dissolved(ends, pack_pressure(ends)),
                   rtol=1e-3, atol=0)
slope_solubility = arrhenius(ends, pack_min[:, 1])
assert abs(slope_solubility - H_ox) < 1e-3

# Constant pressure: same dissolved phase, gas reservoir instead of oxide.
p_const = pack_pressure(temps[0])


def minimized_gas(T):
    g_sol = H_sol / (KB * T) - S_sol

    def potential(log_n):
        n = np.exp(log_n)
        return n * (g_sol - 0.5 * np.log(p_const)) + mixing(n)
    best = minimize_scalar(potential, bounds=(-6, 4), method="bounded",
                           options=dict(xatol=1e-9))
    return np.exp(best.x) / sites


gas_min = np.array([minimized_gas(T) for T in ends])
slope_gas = arrhenius(ends, gas_min)
assert abs(slope_gas - H_sol) < 1e-3

# Diffusivity from decay of a long concentration wave on the fcc site lattice.
jumps = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                  for k in (-1, 0, 1) if abs(i) + abs(j) + abs(k) == 2]) / 2
for direction in ([1, 0, 0], [1, 2, 3], [1, 1, 0]):
    q = 1e-3 * np.array(direction) / np.linalg.norm(direction)
    decay = np.sum(2 * np.sin(jumps @ q / 2)**2) / (q @ q)
    assert abs(decay - 1) < 1e-5


# Barrier crossing rate in a cosine potential by quadrature.
def log_jump_rate(beta):
    well = quad(lambda x: np.exp(-beta * E_mig * np.sin(np.pi * x)**2),
                -0.5, 0.5, epsabs=1e-12)[0]
    return -0.5 * np.log(2 * np.pi * beta) - beta * E_mig - np.log(well)


beta_mid = 1 / (KB * T_mid)
step = 1e-3 * beta_mid
slope_jump = -(log_jump_rate(beta_mid + step)
               - log_jump_rate(beta_mid - step)) / (2 * step)
assert abs(slope_jump - E_mig) < 0.02

# End-to-end activation energy, without the derived rate law.
def end_to_end(cells):
    k = [diff_O(T) * simulated_front(x / (nu * N_B), cells)
         for T, x in zip(ends, pack_min[:, 1])]
    k_gas = [diff_O(T) * simulated_front(x / (nu * N_B), cells)
             for T, x in zip(ends, gas_min)] if cells == 5 else None
    return arrhenius(ends, k), k_gas


E_coarse, k_gas_sim = end_to_end(5)
E_fine, _ = end_to_end(10)
E_gas_sim = arrhenius(ends, k_gas_sim)
assert abs(E_fine - E_pack) < 0.02
assert abs(E_gas_sim - (E_mig + H_sol)) < 0.02

# Van 't Hoff slope when the dissociation enthalpy varies with temperature.
heat_capacity = -1.0 * KB              # rough, per O atom


def H_of_T(T):
    return H_diss + quad(lambda x: heat_capacity, T_mid, T)[0]


def log_constant(T):
    entropy = S_diss * KB + quad(lambda x: heat_capacity / x, T_mid, T)[0]
    return entropy / KB - H_of_T(T) / (KB * T)


T_hot = temps[-1]
slope_cp = (log_constant(T_hot + 1) - log_constant(T_hot - 1)) / (
    1 / (KB * (T_hot - 1)) - 1 / (KB * (T_hot + 1)))
assert abs(slope_cp - H_of_T(T_hot)) < 1e-4
cp_change = H_of_T(temps[-1]) - H_of_T(temps[0])

# Example: ideal law, finite oxygen content, mobile solute.
p = pack_pressure(temps)
N_O = dissolved(temps, p)
D_O = diff_O(temps)
D_B = D0_B * np.exp(-Q_B / (KB * temps))
s = N_O / (nu * N_B)
k_ideal = 2 * s * D_O
k_finite = np.array([4 * gamma_fixed(x)**2 for x in s]) * D_O
k_mobile = np.array([4 * gamma_mobile(x, r)**2
                     for x, r in zip(s, D_O / D_B)]) * D_O
depth = np.sqrt(k_ideal * hold)        # cm
E_finite, E_mobile = arrhenius(temps, k_finite), arrhenius(temps, k_mobile)
s_mid = dissolved(T_mid, pack_pressure(T_mid)) / (nu * N_B)
w_mid = enthalpy_weight(gamma_fixed(s_mid))
assert abs(E_finite - (E_mig + w_mid * H_ox)) < 2e-3

# Supply of oxygen by O2 molecules striking the surface, sticking one.
mass_O2 = 2 * 15.999 * sc.atomic_mass
supply = 2 * p * 1e5 / np.sqrt(2*np.pi*mass_O2*sc.k*temps) * 1e-4
mean_v = quad(lambda v: v * np.exp(-v*v/2) / np.sqrt(2*np.pi), 0, 12)[0]
speed = np.sqrt(sc.k * temps / mass_O2)
supply_check = 2 * p * 1e5 / (sc.k * temps) * speed * mean_v * 1e-4
assert np.allclose(supply, supply_check, rtol=1e-6, atol=0)
K_front = s * D_O
length = metal_density * D_O * N_O / supply    # cm


def time_to_depth(x, K, b):
    root = np.sqrt(b*b + 4*x*x)
    return (b*x + x*root/2 + b*b/4*np.arcsinh(2*x/b)) / (2*K)


depth_supply = np.array([
    brentq(lambda x: time_to_depth(x, K, b) - hold, 1e-8, 2, xtol=1e-13)
    for K, b in zip(K_front, length)])


def saturation(x, i):
    """Surface oxygen over its equilibrium value, from the flux balance."""
    return brentq(lambda u: supply[i] * (1 - u*u)
                  - metal_density * D_O[i] * N_O[i] * u / x, 0, 1)


ode = solve_ivp(lambda t, y: [K_front[0] * saturation(y[0], 0) / y[0]],
                (0, hold), [1e-6], rtol=1e-7, atol=1e-10)
assert ode.success and abs(ode.y[0, -1] / depth_supply[0] - 1) < 1e-3
k_supply = depth_supply**2 / hold
E_supply = arrhenius(temps, k_supply)
assert E_supply > E_pack
u_cold, u_hot = saturation(depth_supply[0], 0), saturation(depth_supply[-1], 3)
assert u_cold < u_hot
E_recovered = arrhenius(ends, [diff_O(T) * simulated_front(x/(nu*N_B), 5) / x
                               for T, x in zip(ends, pack_min[:, 1])])
assert abs(E_recovered - E_mig) < 0.02

to_kJ = sc.e * sc.N_A / 1000
print(f"Lattice constant: {lattice:.2f} angstrom")
print(f"Attempt rate per direction: {attempt:.1e} 1/s")
print(f"Diffusion prefactor of O: {D0_O:.4f} cm2/s")
print(f"E_mig, H_diss, H_sol: {E_mig:.2f}, {H_diss:.2f}, {H_sol:.2f} eV")
print(f"S_diss, S_sol: {S_diss:.1f}, {S_sol:.1f} kB per O")
print(f"Solute fraction {N_B:.3f}, O per solute {nu:.1f}")
print(f"Solute diffusion: {D0_B:.1f} cm2/s, {Q_B:.1f} eV")
print(f"Hold time: {hold/3600:.0f} h")
for i, T in enumerate(temps):
    print(f"T={T:.0f} K: p={p[i]*1e5/sc.torr:.3e} Torr, N_O={N_O[i]:.3e}")
    print(f"  D_O={D_O[i]:.3e} cm2/s, k={k_ideal[i]:.3e} cm2/s")
    print(f"  depth={depth[i]*1e4:.0f} um, N_O/(nu N_B)={s[i]:.5f}")
print(f"Pack activation energy, formula: {E_pack:.3f} eV")
print(f"  same: {E_pack*to_kJ:.1f} kJ/mol")
print(f"End-to-end numerical, 10 cells: {E_fine:.4f} eV")
print(f"  shift from 5 to 10 cells: {E_fine-E_coarse:.5f} eV")
print(f"Solubility slope, minimized pack: {slope_solubility:.4f} eV")
print(f"Solubility slope, constant p: {slope_gas:.4f} eV")
print(f"Constant pressure used: {p_const*1e5/sc.torr:.3e} Torr")
print(f"Constant-p activation, formula: {E_mig+H_sol:.3f} eV")
print(f"Constant-p activation, numerical: {E_gas_sim:.4f} eV")
print(f"Pack k divided by N_O, slope on coarse mesh: {E_recovered:.4f} eV")
print(f"Front law, largest error at test: {100*front_error:.2f} %")
print(f"Weight at ratio {s_test}: sim {weight_sim:.4f}, law {weight_law:.4f}")
print(f"Mobile test k/D_O: sim {sim_mobile:.4f}, law {law_mobile:.4f}")
print(f"Weight at {T_mid:.0f} K in example: {w_mid:.5f}")
print(f"Activation with finite O content: {E_finite:.4f} eV")
print(f"Activation with mobile solute: {E_mobile:.4f} eV")
print(f"Mobile solute, k change at {temps[0]:.0f} K: "
      f"{100*(k_mobile[0]/k_finite[0]-1):.2f} %")
print(f"Mobile solute, k change at {temps[-1]:.0f} K: "
      f"{100*(k_mobile[-1]/k_finite[-1]-1):.2f} %")
print(f"Activation with O2 supply limit: {E_supply:.4f} eV")
print(f"Supply limit, k change at {temps[0]:.0f} K: "
      f"{100*(k_supply[0]/k_ideal[0]-1):.2f} %")
print(f"Supply limit, k change at {temps[-1]:.0f} K: "
      f"{100*(k_supply[-1]/k_ideal[-1]-1):.2f} %")
print(f"Surface saturation, cold and hot: {u_cold:.4f}, {u_hot:.4f}")
print(f"Heat capacity assumed: {heat_capacity/KB:.1f} kB per O")
print(f"H_diss change over range: {cp_change:.4f} eV")
print(f"Cosine-barrier slope minus E_mig: {slope_jump-E_mig:.4f} eV")
print("all good")
```

Output:

```
Lattice constant: 3.61 angstrom
Attempt rate per direction: 1.0e+13 1/s
Diffusion prefactor of O: 0.0130 cm2/s
E_mig, H_diss, H_sol: 0.70, 1.75, -0.20 eV
S_diss, S_sol: 8.5, -3.5 kB per O
Solute fraction 0.010, O per solute 1.5
Solute diffusion: 0.1 cm2/s, 1.9 eV
Hold time: 20 h
T=1173 K: p=1.661e-05 Torr, N_O=3.250e-05
  D_O=1.281e-05 cm2/s, k=5.550e-08 cm2/s
  depth=632 um, N_O/(nu N_B)=0.00217
T=1223 K: p=6.842e-05 Torr, N_O=6.084e-05
  D_O=1.700e-05 cm2/s, k=1.379e-07 cm2/s
  depth=996 um, N_O/(nu N_B)=0.00406
T=1273 K: p=2.522e-04 Torr, N_O=1.084e-04
  D_O=2.207e-05 cm2/s, k=3.190e-07 cm2/s
  depth=1515 um, N_O/(nu N_B)=0.00723
T=1323 K: p=8.421e-04 Torr, N_O=1.849e-04
  D_O=2.808e-05 cm2/s, k=6.924e-07 cm2/s
  depth=2233 um, N_O/(nu N_B)=0.01233
Pack activation energy, formula: 2.250 eV
  same: 217.1 kJ/mol
End-to-end numerical, 10 cells: 2.2471 eV
  shift from 5 to 10 cells: -0.00026 eV
Solubility slope, minimized pack: 1.5499 eV
Solubility slope, constant p: -0.2000 eV
Constant pressure used: 1.661e-05 Torr
Constant-p activation, formula: 0.500 eV
Constant-p activation, numerical: 0.5001 eV
Pack k divided by N_O, slope on coarse mesh: 0.6975 eV
Front law, largest error at test: 0.07 %
Weight at ratio 0.5: sim 0.8704, law 0.8710
Mobile test k/D_O: sim 0.6639, law 0.6534
Weight at 1248 K in example: 0.99819
Activation with finite O content: 2.2470 eV
Activation with mobile solute: 2.2538 eV
Mobile solute, k change at 1173 K: -2.36 %
Mobile solute, k change at 1323 K: -1.62 %
Activation with O2 supply limit: 2.3338 eV
Supply limit, k change at 1173 K: -9.74 %
Supply limit, k change at 1323 K: -0.69 %
Surface saturation, cold and hot: 0.9523, 0.9966
Heat capacity assumed: -1.0 kB per O
H_diss change over range: -0.0129 eV
Cosine-barrier slope minus E_mig: -0.0067 eV
all good
```
